# The Neutral Fermi Level of Donor and Acceptor Interface States

## A level between two levels

An interface carries $4\times10^{13}$ donor levels per cm² at 0.50 eV above the valence-band edge, and $1\times10^{13}$ acceptor levels per cm² at 0.75 eV. At 300 K it is electrically neutral when the Fermi level lies at 0.643 eV. That is 18 meV above the midpoint of the two levels, although there are four times as many donors as acceptors. Why does so unequal a population move the neutral level so little, and why upwards?

### Model and signs

Let $N_D$ and $N_A$ be the numbers of donor and acceptor levels per area, $E_D$ and $E_A$ their energies, and $\mu$ the Fermi level. All energies are measured from the valence-band edge at the interface. Define

$$\Delta=E_A-E_D,\qquad r=\frac{N_D}{N_A}. \tag{1}$$

A donor is neutral when it holds its electron and has charge $+q$ when empty, with $q>0$. An acceptor is neutral when empty and has charge $-q$ when filled. The two kinds are separate centres, not two charge states of one defect. The levels are sharp, and the energy of one does not depend on the occupation of the others.

A spinless level has two states, empty and filled. In equilibrium with a reservoir at $\mu$ their weights are $1$ and $e^{-(E-\mu)/kT}$, so the filled fraction is $f(E)=1/(1+e^{(E-\mu)/kT})$. The charged fractions are therefore

$$1-f(E_D)=\frac{1}{1+e^{(\mu-E_D)/kT}},\qquad f(E_A)=\frac{1}{1+e^{(E_A-\mu)/kT}}. \tag{2}$$

The net charge per area is $q\sigma$, with

$$\sigma(\mu)=\frac{N_D}{1+e^{(\mu-E_D)/kT}}-\frac{N_A}{1+e^{(E_A-\mu)/kT}}. \tag{3}$$

As $\mu$ rises, the first term falls and the second term, which is subtracted, grows. Hence $\sigma$ falls steadily from $+N_D$ to $-N_A$ and vanishes at one value of $\mu$. This is the neutral level. It is a property of the interface states alone; the actual Fermi level coincides with it when no other charge has to be balanced.

### The midpoint rule

Suppose that the neutral level lies several $kT$ above $E_D$ and several $kT$ below $E_A$. Both exponentials in (3) are then large, and the 1 in each denominator can be dropped. Setting $\sigma=0$ gives

$$N_D\,e^{-(\mu-E_D)/kT}=N_A\,e^{-(E_A-\mu)/kT}. \tag{4}$$

Take the logarithm and multiply by $kT$:

$$kT\ln N_D-\mu+E_D=kT\ln N_A-E_A+\mu .$$

Collecting the two terms in $\mu$ on one side gives $2\mu=E_D+E_A+kT\ln(N_D/N_A)$, so that

$$\boxed{\;\mu_0=\frac{E_D+E_A}{2}+\frac{kT}{2}\ln\frac{N_D}{N_A}\;} \tag{5}$$

The sign follows from the charges. At the midpoint the two kinds of level are ionised in equal fractions. If donors are more numerous, the interface is then positive, and the Fermi level must rise to refill donors and fill acceptors. The factor one half arises because a rise of $\mu$ acts twice: it lowers the positive charge by a factor $e^{-\delta\mu/kT}$ and raises the negative charge by $e^{+\delta\mu/kT}$. Together they must make up the ratio $r$, so $e^{2\delta\mu/kT}=r$.

The starting assumption must now be checked against the result. From (5),

$$\mu_0-E_D=\tfrac12(\Delta+kT\ln r),\qquad E_A-\mu_0=\tfrac12(\Delta-kT\ln r). \tag{6}$$

Both must be several $kT$. A donor well below the acceptor, $\Delta\gg kT$, is thus not sufficient. The density ratio must also satisfy $|\ln r|<\Delta/kT$, with several units to spare.

For the interface above, $kT=25.852$ meV, $\Delta/kT=9.670$ and $\ln r=1.3863$. The midpoint is 0.6250 eV and the shift is $\tfrac12(25.852)(1.3863)=17.92$ meV, which gives $\mu_0=0.6429$ eV. By (6) this lies $5.5\,kT$ above the donor and $4.1\,kT$ below the acceptor. About 0.4 % of the donors are empty and 1.6 % of the acceptors are filled. The fractions differ by the factor 4 that compensates the densities.

### The solution without approximation

The error of (5) can be found in closed form. Put $x=e^{(\mu-E_D)/kT}$ and $D=e^{\Delta/kT}$. Since $E_A-\mu=\Delta-(\mu-E_D)$, the second exponential in (3) is $D/x$. Neutrality, divided by $N_A$, becomes

$$\frac{r}{1+x}=\frac{1}{1+D/x}=\frac{x}{x+D}.$$

Cross-multiplication gives $r(x+D)=x+x^2$, or

$$x^2+(1-r)x-rD=0. \tag{7}$$

The product of the roots is $-rD<0$, so exactly one root is positive, as required of an exponential. Rule (5) corresponds to $x=\sqrt{rD}$. Measure the departure from it by writing $x=\sqrt{rD}\,e^{\delta}$. Dividing (7) by $x$ gives $x-rD/x=r-1$, and hence

$$\sqrt{rD}\,\left(e^{\delta}-e^{-\delta}\right)=r-1 .$$

Divide by $2\sqrt{rD}$ and use $(r-1)/\sqrt r=\sqrt r-1/\sqrt r=2\sinh(\tfrac12\ln r)$:

$$\sinh\delta=e^{-\Delta/2kT}\sinh\!\left(\tfrac12\ln r\right). \tag{8}$$

Because $\mu=E_D+kT\ln x=E_D+\tfrac12\Delta+\tfrac12kT\ln r+kT\delta$, the neutral level of the model is

$$\mu=\mu_0+kT\,\operatorname{arcsinh}\!\left[e^{-\Delta/2kT}\sinh\!\left(\tfrac12\ln r\right)\right]. \tag{9}$$

No assumption about the size or sign of $\Delta$ entered. The correction has the sign of $\ln r$, so (5) understates the displacement from the midpoint. Since $|\operatorname{arcsinh}s|\le|s|$,

$$|\mu-\mu_0|\le kT\,e^{-\Delta/2kT}\left|\sinh\!\left(\tfrac12\ln r\right)\right|. \tag{10}$$

In the example $e^{-\Delta/2kT}=0.00795$ and $\sinh(0.693)=0.75$. The right side of (10) is 0.154 meV, and the root of (3), found numerically, lies 0.154 meV above $\mu_0$.

The result can also be reached without the Fermi function. Take a closed system of 40 000 donors and 10 000 acceptors, and let the number of electrons exceed the number of donors by $m$. If $k$ donors are empty, $k+m$ acceptors are filled. Counting the arrangements gives, apart from a constant factor,

$$Z_m=\sum_k\binom{40000}{k}\binom{10000}{k+m}\,e^{-[(k+m)E_A-kE_D]/kT}. \tag{11}$$

The free energy is $-kT\ln Z_m$, and the chemical potential at neutrality is its central difference, $-\tfrac12kT\ln(Z_1/Z_{-1})$. The sum gives 0.64307 eV, the same as the root of (3) to the digits shown.

### Limits, and where the rule fails

**Equal densities.** For $r=1$ the correction in (9) vanishes, and the neutral level is the midpoint for any separation. At the midpoint the charged fractions are equal by symmetry, whether or not they are small.

**Low temperature.** At fixed $r$ and $\Delta>0$, the shift in (5) vanishes in proportion to $T$ and the correction vanishes faster. The level tends to the midpoint however unequal the densities. In the example the slope $\tfrac12k\ln r$ is 0.060 meV/K, and the root moves from 0.637 eV at 200 K to 0.650 eV at 400 K with $E_D$ and $E_A$ held fixed. In a real semiconductor the levels drift as well. The gap of GaAs shrinks by roughly 0.4 to 0.5 meV/K near room temperature, so a drift of the midpoint by a seventh of that would match the statistical slope.

**Very unequal densities.** With $\Delta$ and $T$ held at their example values, $r=100$ gives 0.6845 eV from the rule and 0.6855 eV from the root. For $r=10^4$ the values are 0.744 and 0.754 eV. The rule places the level on the acceptor itself when $\ln r=\Delta/kT$, here at $r=1.6\times10^4$. There (8) reduces to $\sinh\delta=\tfrac12(1-1/r)\approx\tfrac12$, and the error is $0.481\,kT=12.4$ meV.

For still larger $r$, with $r\gg D\gg1$, the last term of (7) is small compared with the others, and $x\approx r-1$:

$$\mu\approx E_D+kT\ln(r-1). \tag{12}$$

Nearly every acceptor is now filled. The donors have given up $N_A$ electrons, a number that no longer depends on $\mu$, and their partial occupation alone fixes the level. A change in $\ln r$ then moves $\mu$ by the full $kT$ per unit instead of half of it. In the opposite extreme, $r\ll1/D$, all donors are empty and the acceptors hold $N_D$ electrons. Setting $f(E_A)=r$ gives $\mu\approx E_A+kT\ln[r/(1-r)]$.

**Donor above acceptor.** If $\Delta$ is negative and large compared with $kT$, then $D\ll1$, and for $r$ clearly above 1 equation (7) again gives (12). Electrons drop from donors into acceptors until the acceptors are full. With the two example energies exchanged, $\mu=0.75\ \text{eV}+kT\ln3=0.778$ eV. Rule (5) would still say 0.643 eV, because it is symmetric in the two energies. For unequal densities the order of the levels is therefore an essential condition.

### How firmly the neutral level holds

A neutral level governs a contact only if leaving it costs charge. Let $\mu=\mu_0+u\,kT$, with $\mu$ still several $kT$ from both levels. Using (6), the density of empty donors is

$$N_D\,e^{-(\mu-E_D)/kT}=N_D\,r^{-1/2}e^{-\Delta/2kT}e^{-u}=n_0e^{-u},\qquad n_0=\sqrt{N_DN_A}\,e^{-\Delta/2kT}. \tag{13}$$

The density of filled acceptors is likewise $N_A\,r^{1/2}e^{-\Delta/2kT}e^{u}=n_0e^{u}$. Their difference is

$$\sigma\approx-2n_0\sinh\frac{\mu-\mu_0}{kT}. \tag{14}$$

In the example $n_0=(2\times10^{13})(0.00795)=1.59\times10^{11}$ cm⁻², within about 1 % of the full ionised density. Of $5\times10^{13}$ levels per cm², very few respond near neutrality. For sharp levels, widening the separation at fixed densities weakens the response exponentially.

Now place a metal at a distance $d$ from the charge sheet, with vacuum between them, and neglect the space charge in the semiconductor. The metal carries $-q\sigma$. Positive $\sigma$ raises the electrostatic potential of the semiconductor side by $q\sigma d/\varepsilon_0$ and so lowers its electron energies. The Fermi level, common to both sides, then stands higher above the valence edge. With energies in eV and potentials in volts,

$$\mu=\mu_S+\frac{qd}{\varepsilon_0}\,\sigma(\mu), \tag{15}$$

where $\mu_S$ is the position that the metal would impose without interface charge. Differentiate (15) with respect to $\mu_S$, and use $d\sigma/d\mu=-2n_0/kT$ at neutrality from (14):

$$S=\frac{d\mu}{d\mu_S}=\frac{1}{1+\dfrac{2qd\,n_0}{\varepsilon_0kT}}. \tag{16}$$

Here $S=1$ means no pinning and $S=0$ complete pinning. For $d=0.5$ nm, $qd/\varepsilon_0=9.05\times10^{-14}$ V cm². The second term in the denominator is $2(9.05\times10^{-14})(1.59\times10^{11})/0.02585=1.11$, so $S=0.47$. Differentiating the numerical solution of (15) with the full $\sigma$ gives 0.48. Thus, near neutrality, half of a change of metal still reaches the semiconductor.

Farther away the hold is at first firmer, because (14) grows exponentially. It is lost again once $\mu$ has moved well past one of the levels, where all centres of one kind are charged and no further charge can be added. With the densities and distance used here, the hold on the acceptor side is firmest when $\mu_S$ lies about 0.56 eV above the neutral level; at about 1.1 eV it is no firmer than at neutrality. On the donor side the corresponding positions lie about 2.0 and 3.9 eV below the neutral level, out of reach of ordinary metals. A metal with $\mu_S$ 0.3 eV above the neutral level brings $\mu$ to 0.721 eV; one 0.3 eV below brings it to 0.570 eV. The average slope over this range is 0.25. The displacements are 78 and 73 meV, whereas (14) alone would make them equal. At the upper position a quarter of the acceptors are filled, so their charge falls short of the exponential law; at the lower position 6 % of the donors are empty, and the shortfall is smaller. In this model the strong restoring charge sits near the two levels, and the neutral level lies in the soft region between them.

### Effects left out of the rule

**Degeneracy.** Let the neutral donor have $g_D$ states and the neutral acceptor $g_A$, with one state for each charged centre. The donor weights are 1 (empty) and $g_De^{-(E_D-\mu)/kT}$ (filled); the acceptor weights are $g_A$ (empty) and $e^{-(E_A-\mu)/kT}$ (filled). The charged fractions keep the form (2) if $E_D$ is replaced by $E_D-kT\ln g_D$ and $E_A$ by $E_A+kT\ln g_A$. Equation (5) then gains the term $\tfrac12kT\ln(g_A/g_D)$. It vanishes for equal degeneracies. For $g_D=2$, $g_A=4$ the root moves up by 8.9 meV, half the size of the density term.

**Gaussian broadening.** If donor energies have a Gaussian spread $s_D$, the average of $e^{(E-\mu)/kT}$ is its value at the centre multiplied by $e^{s_D^2/2(kT)^2}$. The average of $e^{-(E-\mu)/kT}$ over acceptors of spread $s_A$ gains the corresponding factor. Inserting both in (4) and solving for $\mu$ adds

$$\delta\mu=\frac{s_D^2-s_A^2}{4kT}. \tag{17}$$

Equal widths cancel in this approximation. The exponential average favours donors near $E_D+s_D^2/kT$ and acceptors near $E_A-s_A^2/kT$; (17) holds while these energies remain well separated from $\mu$. For $s_D=30$ meV and $s_A=20$ meV it gives $500/103.4=4.8$ meV, and the numerical root moves by 5.0 meV.

**Lorentzian broadening.** Coupling to a metal gives a level a finite lifetime, modelled here by a Lorentzian of half-width $\Gamma$. Its tail falls off as $\Gamma/[\pi(E-E_D)^2]$, far more slowly than a thermal exponential. At zero temperature, with $\mu$ many half-widths from both centres, the donor fraction above $\mu$ is the integral of this tail, $\Gamma/[\pi(\mu-E_D)]$, and the acceptor fraction below $\mu$ is $\Gamma/[\pi(E_A-\mu)]$. For equal half-widths neutrality requires $N_D(E_A-\mu)=N_A(\mu-E_D)$, or

$$\mu=\frac{N_DE_A+N_AE_D}{N_D+N_A}. \tag{18}$$

The example gives $(4\times0.75+0.50)/5=0.70$ eV, not the midpoint. The low-temperature limit stated earlier thus belongs to sharp levels. At 300 K the root moves up by 5 meV for $\Gamma=1$ meV and by 18 meV for $\Gamma=5$ meV. The second shift is about as large as the logarithmic term; that the two nearly coincide is an accident of the chosen $\Gamma$. At $\Gamma=5$ meV the tails put about 1.1 % of the donors above $\mu_0$, against 0.4 % emptied thermally.

**Interaction between centres.** There are $3.1\times10^{11}$ charged centres of both signs per cm². On a regular square grid they would be 17.8 nm apart. With the mean of the vacuum and semiconductor permittivities, the Coulomb energy at that distance is about 12 meV. For centres placed at random the mean distance to the nearest neighbour is half as large, and the energy at that distance is about 23 meV. Without a metal nearby, the interaction is thus comparable with the logarithmic shift, and for random positions also with $kT$. A metal at the distance $d=0.5$ nm considered above screens it and makes it much weaker.

**Semiconductor space charge.** At a surface without metal, the donors in the depletion layer of an n-type crystal supply positive charge, and the interface must be equally negative. For bulk doping $N_b$ and band bending $V$, the depletion approximation gives $N_{\rm dep}=\sqrt{2\varepsilon_r\varepsilon_0N_bV/q}$ charges per area. Here $V$ in volts is the gap minus $\mu$ minus the bulk distance $kT\ln(N_c/N_b)$ from Fermi level to conduction band, in eV. With $N_b=10^{17}$ cm⁻³, a gap of 1.42 eV, $\varepsilon_r=12.9$ and $N_c=4.7\times10^{17}$ cm⁻³, the balance $\sigma+N_{\rm dep}=0$ is met at $\mu=0.694$ eV with $N_{\rm dep}=9.9\times10^{11}$ cm⁻². This charge is six times $n_0$. Equation (14) estimates the rise as $kT\operatorname{arcsinh}(9.9/3.18)=48$ meV above $\mu_0$. The full balance gives 51 meV, since the acceptors, now about 10 % filled, hold less charge than the exponential predicts.

### Reading the numbers for a GaAs contact

The energies and semiconductor parameters are rough values in the regime of defect levels at a GaAs interface. The level densities amount to several per cent of the surface atoms, which suits a heavily disturbed interface and is far too high for a well-passivated one. For the two metals considered above, the model without depletion charge puts the barrier for electrons, the gap minus $\mu$, at 0.70 and 0.85 eV. Depletion charge at the bulk doping of $10^{17}$ cm⁻³ would lower both by about 0.01 eV. Measured barriers on n-type GaAs are of the rough size 0.8 eV, but this is weak evidence for the model, since the level energies were chosen in that regime. Of the effects estimated here, the largest for these two metals is that the interface is not neutral by itself: exchange of charge with the metal moves the level by about 75 meV in these two cases, four times the logarithmic shift. Metal-induced states spread through the gap are also absent here; they would add restoring charge between the two levels. For the separation and density ratio of the example, and lifetime half-widths of a few meV, rule (5) locates the reference level to within some tens of meV. This does not carry over to widely separated levels. The thermally charged fraction falls exponentially with $\Delta$, but the Lorentzian tail falls only as $1/\Delta$, so the level moves towards the weighted position (18): for levels at 0.30 and 1.10 eV with $r=4$ and $\Gamma=5$ meV it lies about 0.2 eV above rule (5). A larger density ratio or stronger coupling to the metal also moves it further. In any case the Fermi level of a given contact requires the charge balance (15), with depletion charge added where it matters. The numerical output lists the main computed values.

## Computed values

```
Donor level E_D = 0.50 eV, acceptor level E_A = 0.75 eV
Densities N_D = 4.0e+13, N_A = 1.0e+13 cm^-2; ratio r = 4.0
Temperature = 300 K, kT = 25.852 meV
Separation/kT = 9.670, ln r = 1.3863
Midpoint = 0.6250 eV
Shift (kT/2) ln r = 17.919 meV
Neutral level, midpoint rule = 0.64292 eV
Neutral level, numerical root = 0.64307 eV
Neutral level, canonical count = 0.64307 eV
Root minus rule = 0.154 meV
Empty donor fraction = 0.00393
Filled acceptor fraction = 0.01573
Ionised density: n0 formula = 1.589e+11 cm^-2
Ionised density: exact = 1.573e+11 cm^-2
r = 0.1: rule 0.5952 eV, root 0.5949 eV
r = 1: rule 0.6250 eV, root 0.6250 eV
r = 100: rule 0.6845 eV, root 0.6855 eV
r = 10000: rule 0.7441 eV, root 0.7541 eV
Ratio at which rule reaches E_A = 1.584e+04
Root minus rule at that ratio = 12.44 meV
T = 200 K: rule 0.6369 eV, root 0.6370 eV
T = 400 K: rule 0.6489 eV, root 0.6496 eV
Slope (k/2) ln r = 0.0597 meV/K
Levels exchanged (donor 0.75, acceptor 0.50 eV): root 0.7784 eV
Neglected effects (shifts from the sharp spinless root):
Degeneracies g_D = 2, g_A = 4: +8.86 meV
Gaussian widths 30 and 20 meV (donor, acceptor): +4.96 meV
Lorentzian half-width 1 meV: +4.99 meV
Lorentzian half-width 5 meV: +17.98 meV
Lorentzian low-temperature limit: level = 0.7000 eV
Mean spacing of ionised centres = 17.8 nm
Coulomb energy at that spacing = 11.6 meV
n-type: doping 1.0e+17 cm^-3, band gap 1.42 eV, eps_r 12.9
n-type: conduction-band density N_c = 4.7e+17 cm^-3
Depletion charge number = 9.893e+11 cm^-2
Fermi level with depletion = 0.6935 eV (+50.5 meV)
Metal gap width = 0.5 nm, vacuum permittivity
Pinning slope S at neutrality: numerical 0.478, formula 0.473
Metal 0.3 eV above neutral: level = 0.7211 eV
Metal 0.3 eV below neutral: level = 0.5698 eV
Average slope over that range = 0.252
```
